# Why isovalent band offsets are transitive and orientation independent

## What a step in the potential could depend on

Let two semiconductors A and B meet at a plane. Each has band edges that a bulk calculation places relative to its own mean electrostatic potential, but such a calculation cannot say how the two means are placed relative to each other. That step is produced by charge near the interface, and a small charge is enough. In the model crystal below, moving a nuclear charge of $0.01e$ per cation across one layer spacing of 0.28 nm changes the step by 0.146 eV.

If the step responded in this way to every interfacial detail, an offset would belong to one particular interface. Each orientation and each degree of intermixing would need its own value, and knowing the offsets A/B and B/C would say nothing about A/C. For pairs such as GaAs/AlAs, which share the anion, have cations of equal valence and are nearly lattice matched, this freedom is absent to first order in the difference between the cations. The reason is a statement about the charge that surrounds one substituted cation.

## The reference crystal and a solvable model

Choose as reference a zincblende crystal halfway between the two materials. For GaAs/AlAs its cation is the average of Ga and Al, and each real cation is a perturbation of it. The ions stay on ideal, unstrained sites. Let $\lambda_R$ be the strength of the perturbation on the cation at $R$, with value $\lambda_A$ in one material and $\lambda_B$ in the other.

The model has one s orbital per atom, two electrons per primitive cell, site energy $+\Delta$ on cations and $-\Delta$ on anions, and hopping $t$ between nearest neighbours. Its Hamiltonian at wavevector $\mathbf k$ is

$$H(\mathbf k)=\begin{pmatrix}\Delta & t f\\ t f^* & -\Delta\end{pmatrix},\qquad f=\sum_{j=1}^4 e^{i\mathbf k\cdot\mathbf d_j},$$

where the $\mathbf d_j$ are the four bond vectors from a cation. The bands are $\pm\sqrt{\Delta^2+t^2|f|^2}$. At $\mathbf k=(2\pi/a,0,0)$ two terms of $f$ equal $i$ and two equal $-i$, so $f=0$ and the gap is $2\Delta$. I take $a=0.56$ nm, $\Delta=1.5$ eV and $t=0.75$ eV, so the gap is 3 eV and the cell volume is $\Omega=a^3/4=0.0439$ nm³. These are round parameters, not a description of GaAs.

The materials differ in cation site energy: $\lambda_A=+0.25$ eV and $\lambda_B=-0.25$ eV. Changes of site occupation interact through the Hartree potential of Gaussian charges of width $w=0.084$ nm. The model omits exchange and correlation, p orbitals and ionic relaxation.

To first order, occupation changes are linear in the perturbation, including the Hartree potential they produce themselves. The reference is periodic, so every cation has the same response, shifted to its own position:

$$\delta n(\mathbf r)=\sum_R\lambda_R\,n_1(\mathbf r-\mathbf R). \tag{1}$$

Here $n_1$ is the change in electron number density per unit perturbation of one cation in the infinite reference crystal. It knows nothing about an interface.

## Three facts about one substituted cation

The potential far from an interface is governed by long wavelengths. Expand the Fourier transform of $n_1$:

$$N(\mathbf q)=\int n_1 e^{-i\mathbf q\cdot\mathbf r}d^3r
=N_0-iq_ip_i-\tfrac12q_iq_jM_{ij}+\dots \tag{2}$$

with total number $N_0$, first moment $p_i$ and second moment $M_{ij}=\int n_1r_ir_j\,d^3r$. Repeated indices are summed.

The Coulomb interaction is long ranged, so this expansion needs justification. Split the Hartree potential into its slowly varying part $u$ and the remainder, which varies within a cell. Let $N_s(\mathbf q)$ be the response to the cation perturbation with $u$ left out. In an insulator it is smooth near $\mathbf q=0$: the energy denominators of the response never fall below the gap, and the Coulomb terms that remain, $1/|\mathbf G+\mathbf q|^2$ with reciprocal lattice vectors $\mathbf G\neq0$, are regular there.

**Neutrality.** Perturb all cations equally. By (1), the change in electron number per cell is the sum of the responses centred on all cations. By translation, this equals the total number in one response, $N_s(0)$. The filled band still holds two electrons per cell as long as the gap stays open, so $N_s(0)=0$. Equal valence enters here: the number of electrons needed for neutrality has not changed.

**No dipole.** The cation site has tetrahedral symmetry. A twofold rotation about $x$ reverses $y$ and $z$, so $p_y=p_z=0$. The rotation about $y$ removes $p_x$.

**An isotropic second moment.** The same rotations reverse the sign of $M_{xy}$, $M_{yz}$ and $M_{zx}$, in each case for at least one rotation, so these vanish. The threefold rotation about [111] permutes the axes, so the diagonal elements are equal.

Now restore $u$. A slowly varying potential energy produces the field $\mathbf E=\nabla u/e$, because $u=-e\phi$. The polarization is $\mathbf P=\epsilon_0(\epsilon-1)\mathbf E$, with a scalar dielectric constant $\epsilon$ in a cubic crystal. Its charge density $-\nabla\cdot\mathbf P$, divided by $-e$, is an electron number density $\epsilon_0(\epsilon-1)\nabla^2u/e^2$. In Fourier space this is $-(\epsilon-1)\epsilon_0q^2u/e^2$. Poisson's equation gives $u=e^2N/(\epsilon_0q^2)$, so

$$N=N_s-(\epsilon-1)N\quad\Longrightarrow\quad N=\frac{N_s}{\epsilon}. \tag{3}$$

To leading order, screening divides the moments by a number and preserves their symmetry. Hence

$$N(\mathbf q)=-\tfrac16 S q^2+O(q^3),\qquad S=\int n_1r^2\,d^3r. \tag{4}$$

The factor 1/6 is the 1/2 of the expansion times the 1/3 from $M_{ij}=\delta_{ij}S/3$.

In the model each site charge is a spherical Gaussian of width $w$. Its own spread adds $3w^2$ times its occupation change to the second moment. These additions sum to zero by neutrality, so $S$ is the sum of occupation change times squared site distance.

## From one cation to an interface

Let the interface have unit normal $\hat{\mathbf n}$, and let $x$ be the distance along it. Average all quantities over the planes, and then over one layer spacing, so that the atomic planes of perturbed cations become a profile $\lambda(x)$. There are $1/\Omega$ cations per unit volume. Since electrons repel electrons, their mean potential energy $U=-e\phi$ obeys $U''=-(e^2/\epsilon_0)\,\delta n$. With (1), its Fourier transform is

$$U(q)=K(q)\lambda(q),\qquad K(q)=\frac{e^2}{\epsilon_0\Omega}\frac{N(q\hat{\mathbf n})}{q^2}. \tag{5}$$

In real space $U$ is a convolution of $\lambda(x)$ with a kernel. If the kernel is localized, then deep inside a material, where $\lambda$ is constant over the kernel's range, $U=K(0)\lambda$. An abrupt interface is allowed, because its sharpness affects only the transition region. A remaining $N_0$ would make $K$ diverge as $1/q^2$, and a remaining dipole as $1/q$, and no such plateau value would exist. Both are absent, and (4) gives

$$U_A-U_B=s(\lambda_A-\lambda_B),\qquad s=-\frac{e^2S}{6\epsilon_0\Omega}. \tag{6}$$

The normal has disappeared, because $\hat n_iM_{ij}\hat n_j=S/3$ for every $\hat{\mathbf n}$. Transitivity follows from the differences:

$$(\lambda_A-\lambda_B)+(\lambda_B-\lambda_C)+(\lambda_C-\lambda_A)=0.$$

The $q^3$ term in $N$, allowed because zincblende lacks inversion symmetry, contributes to $K$ a term proportional to $q$. That term vanishes at $q=0$ and cannot alter the plateaus.

The quantity $S$ is a bulk property of the reference, but it cannot be read from a periodic charge density alone. Reassigning a piece of charge from $\mathbf r$ to the equivalent point $\mathbf r+\mathbf T$ in another cell changes its $r^2$ by $2\mathbf r\cdot\mathbf T+T^2$. The response to a single substitution removes this ambiguity by saying which charge belongs to which cation.

For real ions the perturbation also contains a difference of ionic charge distributions. With equal valence that difference is neutral, and its second moment must be included in $S$ with the appropriate sign.

## The size and sign of the moment

Raising one cation level by 1 eV, in the linear sense, removes 0.0751 electron from that cation. Each of its four neighbours at 0.2425 nm gains 0.0189. These neighbours contribute

$$4\times0.01887\times(0.2425)^2=0.00444\ \mathrm{nm^2/eV}$$

to $S$. The full sum is $0.00398$ nm²/eV, so the nearest shell alone overestimates it by about 11%. The next three shells contribute $-0.00055$, $+0.00157$ and $-0.00022$ nm²/eV. More distant shells must therefore supply about $-0.00126$ nm²/eV. Small charges matter when they are weighted by $r^2$.

With $e^2/\epsilon_0=18.095$ eV nm, equation (6) gives

$$s=-\frac{18.095\times0.003984}{6\times0.043904}=-0.2736,$$

$$U_A-U_B=-0.2736\times0.50\ \mathrm{eV}=-0.1368\ \mathrm{eV},$$

or $-2.19\times10^{-20}$ J. The sign has a direct meaning. A higher cation level pushes electrons outward, leaving positive charge at the centre and negative charge around it. The mean electrostatic potential rises, and the mean potential energy of an electron falls.

The same linear response, evaluated directly at small $q$ along [001], [110] and [111], gives $-0.2736$ in all three directions. Neither route contains an interface. Superlattices of A and B do, and there the electrons were solved self-consistently without linearization. The steps are $-0.13689$ eV for (001), $-0.13683$ eV for (110) and $-0.13687$ eV for (111). Each differs from the linear prediction by less than 0.1% of that prediction.

## Exchanging atoms, and why valence matters

Exchange the two cation layers that face each other at an interface. This changes $\lambda(x)$ near the interface but not in the bulk regions, so (5) leaves the plateaus unchanged. In physical terms, neutral objects without a dipole have been moved, which creates no dipole layer. The nonlinear calculation for (001) with exchanged layers again gives $-0.1369$ eV. That exchange keeps the (001) symmetry described below, which forbids a second-order step; where no such symmetry holds, as at (111), a rearrangement can change the step at second order.

Now let the cations differ in nuclear charge. Represent the difference as an external electron number $\eta$ on a site, positive when nuclear charge is missing. The slowly varying potential now comes from $N+\eta$. At leading order the induced number is $N=-(\epsilon-1)(N+\eta)$, so

$$N+\eta=\frac{\eta}{\epsilon}. \tag{7}$$

A screened charge remains, and moving it does create a dipole layer. Put $+\eta$ on each cation of the last A layer and $-\eta$ on each cation of the first B layer. The layers are separated by $d$, and each cation occupies an area $\Omega/d$. Between two sheets carrying $\pm(\eta/\epsilon)/(\Omega/d)$ electrons per unit area, the potential energy changes by $e^2/\epsilon_0$ times that density times $d$:

$$\delta(U_A-U_B)=\frac{\eta e^2d^2}{\epsilon_0\Omega\epsilon}. \tag{8}$$

The sign is positive because the excess of negative charge lies on the A side. For $\eta=0.01$, $d=0.28$ nm and $\epsilon=2.209$,

$$\frac{0.01\times18.095\times(0.28)^2}{0.043904\times2.209}=0.146\ \mathrm{eV}.$$

The superlattice calculation also gives 0.146 eV. One hundredth of an elementary charge per cation, moved by one layer, outweighs the entire isovalent lineup of this example. This is why independence of interfacial arrangement cannot be carried over to pairs of unequal valence.

## From the lineup to the band offsets

The second moment fixes the electrostatic lineup, not the whole offset. The bulk band edges, measured from each material's mean potential, must be added. They contain no interface, so adding them preserves both properties.

In this model the edges lie where $f=0$. There the orbitals decouple, the valence edge is the anion level and the conduction edge is the cation level. Self-consistent bulk calculations give differences A minus B of 0.0358 eV for the valence edge and 0.4642 eV for the conduction edge. The offsets are therefore

$$\delta E_v=0.0358-0.1368=-0.1010\ \mathrm{eV},$$

$$\delta E_c=0.4642-0.1368=0.3274\ \mathrm{eV}.$$

Levels read directly from the centres of the (001) superlattice slabs give $-0.1011$ and $0.3273$ eV. Material A has the lower valence edge and the higher conduction edge, so both electrons and holes have their lower energy in B. Here the lineup reverses the sign that the bulk valence term alone would give.

## What survives at second order

A third material C, with $\lambda_C=0.50$ eV, shows that transitivity can be more accurate than the linear formula. For (001), equation (6) predicts $+0.2052$ eV for B/C and $-0.0684$ eV for C/A. The nonlinear results are $+0.1987$ and $-0.0617$ eV, which differ from the predictions by about 3% and 10% of their size. Yet the three steps close to 0.07 meV:

$$-0.13689+0.19869-0.06173=0.00007\ \mathrm{eV}.$$

The explanation begins with a symmetry. Take the midpoint of a pair as the reference, so that exchanging the materials reverses $\lambda$. Suppose the reference crystal has an operation that reverses the normal and maps the interface plane onto itself. Applied to the interface, it yields the exchanged interface, with the two plateaus interchanged. The step $J=U_{\rm left}-U_{\rm right}$ then obeys $J(-\lambda)=-J(\lambda)$, so its second-order term vanishes.

For (001) the operation is a fourfold rotoinversion about an anion between the two cation planes. For (110) it is a glide mirror midway between the planes.

For abrupt interfaces of these orientations the step between materials 1 and 2 is therefore $s(\bar\lambda)(\lambda_1-\lambda_2)$ up to third order, where $s$ is evaluated at the midpoint $\bar\lambda=(\lambda_1+\lambda_2)/2$. Writing $s(\bar\lambda)=s+s'\bar\lambda$ gives

$$U_1-U_2=s(\lambda_1-\lambda_2)+\tfrac12s'(\lambda_1^2-\lambda_2^2)+O(\lambda^3). \tag{9}$$

The correction is again a difference of two material numbers. It changes individual steps but cancels from the closure sum. The figures fit this form: the deviations from linearity are $-6.5$ meV for B/C and $+6.7$ meV for C/A, nearly equal and opposite. For A/B the correction is zero because $\lambda_A^2=\lambda_B^2$. The midpoint crystal still has tetrahedral sites, so $s(\bar\lambda)$ is also the same for (001) and (110).

The (111) interface is different. One bond of each cation points along [111] and none points along the opposite direction, so no operation of the tetrahedral group reverses this normal. An additional step $D_2$, proportional to $\lambda^2$, is allowed; count it as the rise of $U$ on crossing the interface in the $+[111]$ direction (opposite in sign to $J$). It has the same sign whether one crosses from A to B or from B to A along [111].

A periodic superlattice contains one crossing of each kind. Over a period $L$ the potential must return to its initial value, so a slope appears whose mean $g$ over the two equally thick slabs obeys $2D_2+gL=0$; the slopes in A and B are not equal, because their dielectric constants differ. From this slope, $D_2=-0.51$ meV. Doubling both values of $\lambda$ gives $-1.99$ meV, a ratio of 3.93, close to the factor 4 of a quadratic term. For (001) and (110) the corresponding step is zero to the printed precision.

The (111) value quoted earlier is a difference between slab centres. Over half a period the slope contributes $gL/2=-D_2$, which cancels the even step. The two separate (111) interfaces therefore have lineups about 1 meV apart, or 0.7% of the lineup. Orientation independence and transitivity are thus leading-order results, with small corrections in this example.

## When tetrahedral symmetry is lost

A stretch along one cubic axis removes the equality of the three axes. Stretch the model by 5% along $z$, keeping the hopping fixed. The twofold rotations survive, so the dipole still vanishes, but the threefold rotation does not. Now $M_{zz}$ and $M_{xx}$ may differ, as may the dielectric constants along the two axes. The shift per unit $\lambda$ becomes $-0.2797$ for a normal along $z$ and $-0.2676$ for one along $x$, a difference of 4.5% relative to the latter.

The substitution is still neutral and the calculation still linear, yet the lineup depends on orientation. Neutrality and the missing dipole make the step insensitive, to first order, to how cations are arranged at the interface. The isotropy of the second moment, together with that of the dielectric constant, makes it insensitive to the direction of the normal. In this model the two are tied. Cation and anion respond equally to a potential on their own sublattice, so at order $q^2$ only the site-averaged half of the perturbation, $\lambda/2$, moves net charge, and it is screened like any slowly varying potential. Hence $s=-(\epsilon-1)/(2\epsilon)$, which is $-0.2736$ for $\epsilon=2.2089$. A real crystal need not obey this relation. The numerical output lists the values used here.

## Calculated quantities

```
lattice constant                       0.560 nm
cell volume Omega                      0.043904 nm^3
reference site energies +/-            1.500 eV
hopping                                0.750 eV
reference gap                          3.0000 eV
Gaussian width                         0.0840 nm
e^2/eps0                               18.09513 eV nm
cation shifts A, B, C                  0.25, -0.25, 0.5 eV
dielectric constant                    2.2089
Response to one cation, per eV: shell radius, sites, dn per site, share of moment
  0.0000 nm    1  -0.075082 /eV  +0.000000 nm^2/eV
  0.2425 nm    4  +0.018874 /eV  +0.004439 nm^2/eV
  0.3960 nm   12  -0.000292 /eV  -0.000549 nm^2/eV
  0.4643 nm   12  +0.000608 /eV  +0.001572 nm^2/eV
  0.5600 nm    6  -0.000116 /eV  -0.000218 nm^2/eV
total electron number of response      -2.8e-17 /eV
largest dipole component               7.8e-18 nm/eV
moments xx, yy, zz                     0.001328, 0.001328, 0.001328 nm^2/eV
sum dn r^2                             0.003984 nm^2/eV
mean shift per unit lam, moment        -0.27364 (no unit)
mean shift per unit lam, q->0 001      -0.27364 (no unit)
mean shift per unit lam, q->0 110      -0.27364 (no unit)
mean shift per unit lam, q->0 111      -0.27364 (no unit)
5% z stretch: shift for normal x, z    -0.26758, -0.27967 (no unit)
lineup A-B from moment                 -0.13682 eV
lineup A-B from moment                 -2.1921e-20 J
lineup A-B superlattice 001            -0.13689 eV
lineup A-B superlattice 110            -0.13683 eV
lineup A-B superlattice 111            -0.13687 eV
even-order step 001                    -0.00000 meV
even-order step 110                    -0.00000 meV
even-order step 111                    -0.50654 meV
even-order step 111, doubled lam       -1.99316 meV
ratio of even-order steps              3.935
lineup 111, doubled lam                -0.27405 eV
lineup B-C, C-A (001)                  0.19869, -0.06173 eV
closure A-B + B-C + C-A                0.0745 meV
lineup A-B, exchanged layers (001)     -0.13689 eV
exchanged nuclear charge per cation    0.01 e
its step: superlattice, formula        0.14626, 0.14629 eV
bulk valence, conduction terms A-B     0.03580, 0.46420 eV
valence offset A-B: formula, direct    -0.10102, -0.10109 eV
conduction offset A-B: formula, direct 0.32738, 0.32732 eV
```
